# The Whittaker–Hill equation: Ince polynomials and coexistence

## Premises and conventions

The Whittaker–Hill equation is the Schrödinger equation with a periodic potential of two harmonics,

$$
-y''-\left(4sc\cos 2x+2c^2\cos 4x\right)y=Ey . \tag{1}
$$

Here $x$ is real, a prime denotes $d/dx$, and the parameters satisfy $c>0$ and $s>0$. Every potential $-A\cos 2x-B\cos 4x$ with $A,B>0$ has this form, with $c=\sqrt{B/2}$ and $s=A/(4c)$. The shift $x\to x+\pi/2$ reverses the sign of $A$ and leaves $B$ unchanged, so negative $A$ is covered as well.

The potential is real, even and of period $\pi$. We consider two classes of solutions: the *periodic class*, with $y(x+\pi)=y(x)$, and the *antiperiodic class*, with $y(x+\pi)=-y(x)$. A value of $E$ at which a class contains a nonzero solution is a *level* of that class. Since (1) is of second order, a level is either simple or double.

We use the oscillation theorem for Hill's equation, which holds for a real continuous potential of period $\pi$. It states that the levels, counted with multiplicity, can be labelled so that

$$
E_0<E_1^-\le E_1^+<E_2^-\le E_2^+<E_3^-\le E_3^+<\cdots . \tag{2}
$$

Levels with even index $n$ belong to the periodic class and levels with odd $n$ to the antiperiodic class. A real eigenfunction with index $n$ has $n$ zeros in $0\le x<\pi$. On the whole real line the spectrum consists of the bands $[E_0,E_1^-]$, $[E_1^+,E_2^-]$, and so on.

The interval $(E_n^-,E_n^+)$, $n\ge1$, is the *$n$th gap*, called even or odd according to the parity of $n$. It is *closed* if $E_n^-=E_n^+$. In that case two independent solutions of the same class exist at one energy, which is called *coexistence*. The aim is to find which gaps of (1) are closed, and which levels follow from a finite matrix.

## Reduction to Ince's equation

The second harmonic can be removed by an exponential factor. Put

$$
y=e^{c\cos 2x}\,u . \tag{3}
$$

The factor is positive, even and of period $\pi$. Hence $y$ and $u$ have the same zeros, the same parity and the same class. The exponent has first derivative $-2c\sin 2x$ and second derivative $-4c\cos 2x$, so

$$
y''=e^{c\cos 2x}\left[u''-4c\sin 2x\;u'+\left(4c^2\sin^2 2x-4c\cos 2x\right)u\right].
$$

With $4c^2\sin^2 2x=2c^2-2c^2\cos 4x$, the term $-y''$ contributes $+2c^2\cos 4x\;u$ inside the bracket, and this cancels the second harmonic of the potential. What remains is

$$
Ku\equiv-u''+4c\sin 2x\;u'-4c(s-1)\cos 2x\;u=\lambda u,\qquad \lambda=E+2c^2 . \tag{4}
$$

This is Ince's equation, $u''+\xi\sin 2x\;u'+(\eta-p\,\xi\cos 2x)u=0$, with $\xi=-4c$, $p=s-1$ and $\eta=\lambda$. The operator $K$ has real coefficients and commutes with the reflection $x\to-x$.

## The three-term recurrence

Write $e_k=e^{ikx}$. The functions $e_k$ with even $k$ span the periodic class, and those with odd $k$ span the antiperiodic class. Expressing the sine and cosine by exponentials gives

$$
4c\sin 2x\;e_k'=2ck\,(e_{k+2}-e_{k-2}),\qquad
4c\cos 2x\;e_k=2c\,(e_{k+2}+e_{k-2}).
$$

Therefore

$$
Ke_k=k^2e_k-2c(s-1-k)\,e_{k+2}-2c(s-1+k)\,e_{k-2}. \tag{5}
$$

A solution of (4) is infinitely differentiable, because the coefficients of the equation are. If it belongs to one of the two classes, it therefore has a Fourier series $u=\sum_k a_ke_k$ whose coefficients decrease faster than any power of $|k|$. The sum runs over the integers of one parity, and it may be differentiated term by term.

We insert the series in (4) and collect the coefficient of $e_k$. By (5) it receives contributions from $a_k$, from $a_{k-2}$ through the raising term, and from $a_{k+2}$ through the lowering term:

$$
(k^2-\lambda)\,a_k=2c(s+1-k)\,a_{k-2}+2c(s+1+k)\,a_{k+2}. \tag{6}
$$

The coupling to $a_{k-2}$ vanishes at $k=s+1$, and the coupling to $a_{k+2}$ vanishes at $k=-(s+1)$. These indices occur in the series if and only if $s$ is an integer and the class is the one whose indices have the parity of $s+1$. For integer $s$ we call this the *truncating class*. It is the periodic class for odd $s$ and the antiperiodic class for even $s$.

## Truncation and the Ince polynomials

Let $s$ be a positive integer. In (5) the raising term vanishes for $k=s-1$ and the lowering term vanishes for $k=-(s-1)$. Hence $K$ maps the space

$$
\mathcal P_s=\operatorname{span}\{e_{-(s-1)},\,e_{-(s-3)},\,\dots,\,e_{s-3},\,e_{s-1}\}
$$

into itself. This space has dimension $s$ and lies in the truncating class.

Number its basis by $j=0,1,\dots,s-1$, with $k=2j-(s-1)$. Then $s-1-k=2(s-1-j)$ and $s-1+k=2j$. The restriction of $K$ to $\mathcal P_s$ is a tridiagonal matrix $M$ with the elements

$$
M_{jj}=(2j-s+1)^2,\qquad M_{j+1,j}=-4c(s-1-j),\qquad M_{j,j+1}=-4c(j+1). \tag{7}
$$

To symmetrise it, let $G$ be the diagonal matrix with entries $g_j=\binom{s-1}{j}^{1/2}$, for which $g_{j+1}/g_j=\sqrt{(s-1-j)/(j+1)}$. The matrix $S=G^{-1}MG$ has the same diagonal and the same eigenvalues as $M$, and

$$
S_{j+1,j}=S_{j,j+1}=-4c\sqrt{(j+1)(s-1-j)} . \tag{8}
$$

Being real and symmetric, $S$ has real eigenvalues and a complete set of eigenvectors. None of the elements (8) vanishes for $0\le j\le s-2$. The rows of the eigenvalue equation therefore determine the components of an eigenvector one after another from its first component, so each eigenspace is one-dimensional. It follows that $M$ has $s$ real and *distinct* eigenvalues.

Each eigenvalue $\lambda$ of $M$ gives a level $E=\lambda-2c^2$ of (1). These $s$ levels are roots of the polynomial $\det(M-\lambda)$ and are called *algebraic*.

The eigenvectors can be taken real. The reflection $x\to-x$ maps $\mathcal P_s$ into itself and commutes with $K$, and the eigenvalues are simple, so each eigenvector obeys $a_{-k}=a_k$ or $a_{-k}=-a_k$. Up to a constant factor, the eigenfunction $u$ is then a real finite sum of cosines or of sines. These sums are the *Ince polynomials* of order $p=s-1$. Counting the cosines and sines in $\mathcal P_s$ shows that $\lceil s/2\rceil$ of them are even and $\lfloor s/2\rfloor$ are odd.

## Position of the algebraic levels

The place of the algebraic levels in the sequence (2) follows from a count of zeros. A nonzero element of $\mathcal P_s$ can be written as

$$
u=e^{-i(s-1)x}\,Q\!\left(e^{2ix}\right),
$$

where $Q$ is a polynomial of degree at most $s-1$. The map $x\mapsto e^{2ix}$ is one-to-one on $0\le x<\pi$, so $u$ has at most $s-1$ zeros there. By (3) the same holds for $y$. An algebraic level therefore has an index $n\le s-1$, and since it lies in the truncating class, $n$ has the parity of $s-1$.

The levels with such indices are

$$
\begin{aligned}
s=2m+1:&\quad E_0,\;E_2^\pm,\;E_4^\pm,\;\dots,\;E_{2m}^\pm,\\
s=2m:&\quad E_1^\pm,\;E_3^\pm,\;\dots,\;E_{2m-1}^\pm .
\end{aligned}
\tag{9}
$$

In either case the list has $s$ entries. The $s$ distinct algebraic levels all occur in it, so they fill it, and no two entries are equal.

Three conclusions follow. The algebraic levels are the $s$ lowest levels of the truncating class. The first $m$ gaps of that class are open. Finally, by the strict inequalities in (2), every level of that class with $n\ge s+1$ lies above all the algebraic levels, so its $\lambda$ is not an eigenvalue of $M$.

## Coexistence above the algebraic levels

Keep $s$ a positive integer, and take a level of the truncating class with $n\ge s+1$. Let $u=\sum_k a_ke_k$ be an eigenfunction. We construct from it two independent solutions with the same $\lambda$.

Since $\lambda$ is not an eigenvalue of $M$, the function $u$ does not lie in $\mathcal P_s$. It has a nonzero coefficient with $|k|\ge s+1$. After replacing $u(x)$ by $u(-x)$ if necessary, we may suppose that this coefficient has $k\ge s+1$. Define the *tail*

$$
t(x)=\sum_{k\ge s+1}a_ke_k ,
$$

which is a smooth function of the same class, because its coefficients decrease faster than any power.

At $k=s+1$ the recurrence (6) does not contain $a_{s-1}$ and reads

$$
\left[(s+1)^2-\lambda\right]a_{s+1}=4c(s+1)\,a_{s+3}. \tag{10}
$$

The equations with $k\ge s+1$ thus involve tail coefficients and no others. In each of them the factor $s+1+k$ is positive, so they determine $a_{s+3},a_{s+5},\dots$ in turn as real multiples of $a_{s+1}$. The tail is not zero, hence $a_{s+1}\ne0$. We normalise to $a_{s+1}=1$, which makes all tail coefficients real.

Now apply $K-\lambda$ to the tail alone. The coefficient of every $e_k$ with $k\ge s+1$ vanishes, by (6) and (10). One term is left, produced by lowering $e_{s+1}$. By (5) its coefficient is $-2c\,[(s-1)+(s+1)]=-4cs$, so

$$
(K-\lambda)\,t=-4cs\,e_{s-1}. \tag{11}
$$

The right side lies in $\mathcal P_s$, where $K-\lambda$ acts as the invertible matrix $M-\lambda$. It can therefore be cancelled by adding an element of $\mathcal P_s$ to the tail. The function

$$
u_+=t+4cs\,(M-\lambda)^{-1}e_{s-1} \tag{12}
$$

satisfies $(K-\lambda)u_+=0$. By reflection symmetry, $u_-(x)=u_+(-x)$ is a solution too.

The series of $u_+$ contains $e_{s+1}$ with coefficient 1 and does not contain $e_{-(s+1)}$. For $u_-$ the two roles are exchanged. The two solutions are therefore linearly independent, and both belong to the truncating class. The level is double:

$$
E_n^-=E_n^+\qquad\text{for } n=s+1,\;s+3,\;s+5,\dots \tag{13}
$$

All Fourier coefficients of $u_+$ are real, so $u_-$ is its complex conjugate. The real part of $u_+$ is then an even solution and the imaginary part an odd one. For $k\ge s+1$, the coefficient of $\cos kx$ in the first equals the coefficient of $\sin kx$ in the second. The even and the odd solution share one tail, and the equations for that tail fix their common energy.

## All other gaps are open

It remains to treat noninteger $s$ in both classes, and integer $s$ in the class that does not truncate. In these cases neither $s+1-k$ nor $s+1+k$ vanishes for any index $k$ of the class.

Suppose that $a_k$ and $b_k$ are the Fourier coefficients of two solutions of that class with the same $\lambda$. Form the discrete analogue of their Wronskian,

$$
D_k=a_kb_{k+2}-a_{k+2}b_k .
$$

Multiply (6) by $b_k$, multiply the corresponding equation for $b$ by $a_k$, and subtract. The terms containing $k^2-\lambda$ cancel, and division by $2c$ leaves

$$
(s+1+k)\,D_k=(s+1-k)\,D_{k-2}. \tag{14}
$$

For $k>s+1$ this gives $|D_k|=|D_{k-2}|\,(k-s-1)/(k+s+1)$. By the functional equation $\Gamma(z+1)=z\Gamma(z)$, the solution is

$$
|D_k|=C\,\frac{\Gamma\!\left(\tfrac12(k-s+1)\right)}{\Gamma\!\left(\tfrac12(k+s+3)\right)} \tag{15}
$$

with a constant $C\ge0$. By Stirling's formula the ratio of gamma functions behaves as $(k/2)^{-(s+1)}$ for $k\to\infty$. But $D_k$ is built from Fourier coefficients of smooth functions and decreases faster than any power of $k$. Hence $C=0$, and $D_k=0$ for large $k$.

At such a $k$ the pairs $(a_k,a_{k+2})$ and $(b_k,b_{k+2})$ are linearly dependent. Some nontrivial combination of the two solutions thus has two consecutive coefficients equal to zero. Since no coupling in (6) vanishes, the recurrence can be run both upward and downward from this pair, and every coefficient of the combination is zero. The two solutions are linearly dependent, so the level is simple.

Together with (9) and (13), this proves the following result.

**Theorem.** Let $c>0$ and $s>0$. The $n$th gap of (1) is closed if and only if $s$ is an integer and $n$ is one of $s+1,s+3,s+5,\dots$ For integer $s$, the $s$ lowest levels of the truncating class are simple and algebraic, and their eigenfunctions are $e^{c\cos 2x}$ times Ince polynomials. In particular:

- For $s=2m+1$, the first $m$ even gaps are open, all later even gaps are closed, and all odd gaps are open.
- For $s=2m$, the first $m$ odd gaps are open, all later odd gaps are closed, and all even gaps are open.

The condition for closure does not involve $c$. At fixed integer $s$, the same gaps stay closed for every $c>0$.

## Explicit algebraic levels

The lowest orders follow from (5) by forming cosines and sines.

**Case $s=1$.** The space $\mathcal P_1$ consists of the constants, and $K1=0$. Thus

$$
E_0=-2c^2,\qquad y=e^{c\cos 2x},
$$

and every even gap is closed.

**Case $s=2$.** Here $Ke_{\pm1}=e_{\pm1}-4c\,e_{\mp1}$, so the Ince polynomials are $\cos x$ and $\sin x$. Their levels are, in this order,

$$
E_1^-=1-4c-2c^2,\qquad E_1^+=1+4c-2c^2 .
$$

The first gap has width $8c$, and every later odd gap is closed.

**Case $s=3$.** Equation (5) gives

$$
K1=-8c\cos 2x,\qquad K\cos 2x=4\cos 2x-8c,\qquad K\sin 2x=4\sin 2x .
$$

The odd polynomial $\sin 2x$ has $\lambda=4$. For an even polynomial $u=1+b\cos 2x$, the constant term of $Ku=\lambda u$ requires $-8cb=\lambda$, and the cosine term requires $-8c+4b=\lambda b$. Eliminating $b$ gives $\lambda(\lambda-4)=64c^2$. With $r=\sqrt{1+16c^2}>1$, the three eigenvalues in ascending order are

$$
\lambda_0=2-2r,\qquad \lambda_2^-=4,\qquad \lambda_2^+=2+2r . \tag{16}
$$

The lowest has $b=(r-1)/(4c)$. The second gap has width $2(r-1)$, and every later even gap is closed.

**Case $s=4$.** The cosines obey $K\cos x=(1-8c)\cos x-4c\cos 3x$ and $K\cos 3x=9\cos 3x-12c\cos x$. The sines obey the same relations with $1+8c$ in place of $1-8c$. The two quadratic equations give

$$
\lambda_{\rm even}=5-4c\pm4\sqrt{1+2c+4c^2},\qquad
\lambda_{\rm odd}=5+4c\pm4\sqrt{1-2c+4c^2}.
$$

These four values fix the edges of the first and third gaps.

**Fixed $s$ and large $c$.** Set $J=(s-1)/2$. The angular-momentum matrix $J_z$ of spin $J$ has diagonal elements $j-J$, and $J_x$ has off-diagonal elements $\tfrac12\sqrt{(j+1)(2J-j)}$. Comparison with (7) and (8) shows that

$$
S=4J_z^2-8c\,J_x .
$$

For $c\to\infty$ the first term is a perturbation of the second, whose eigenvalues $-8c\mu$, with $\mu=-J,\dots,J$, are nondegenerate. In an eigenstate of $J_x$ the mean values of $J_y^2$ and $J_z^2$ are equal, by symmetry about the $x$ axis, so each is $\tfrac12[J(J+1)-\mu^2]$. Writing $\mu=J-v$, first-order perturbation theory gives the algebraic eigenvalues in ascending order as

$$
\lambda^{(v)}=-8c\,(J-v)+2\left[J+v(2J-v)\right]+O(1/c),\qquad v=0,\dots,s-1 . \tag{17}
$$

The remainder is of order $1/c$ because the unperturbed spacings are proportional to $c$ while the perturbation does not depend on $c$.

## Torsion about a single bond

Consider a model of two rigid groups that turn about the bond joining them, such as the two halves of a butadiene skeleton. Let $\varphi$ be the torsional angle, with $\varphi=0$ for the planar trans arrangement and $\varphi=\pi$ for the planar cis arrangement. We take a constant reduced moment of inertia $I_r$, write $F=\hbar^2/(2I_r)$, and keep two Fourier terms in the potential:

$$
-F\frac{d^2\psi}{d\varphi^2}+V(\varphi)\,\psi=W\psi,\qquad
V=\frac{V_1}{2}(1-\cos\varphi)+\frac{V_2}{2}(1-\cos 2\varphi). \tag{18}
$$

The further premises are $0<V_1<4V_2$ and $\psi(\varphi+2\pi)=\psi(\varphi)$.

The derivative of the potential is $\sin\varphi\,(V_1/2+2V_2\cos\varphi)$. The model therefore has a trans well with $V=0$ and a cis well with $V=V_1$. They are separated by two barriers at $\cos\varphi=-V_1/(4V_2)$, of height

$$
V_b=V_2\left(1+\frac{V_1}{4V_2}\right)^2 . \tag{19}
$$

Put $\varphi=2x$, so that $d^2/d\varphi^2=\tfrac14\,d^2/dx^2$, and multiply (18) by $4/F$. The result is (1) with $4sc=2V_1/F$, $2c^2=2V_2/F$ and $E=[4W-2(V_1+V_2)]/F$. Solving for $c$, $s$ and $W$, and using $E=\lambda-2c^2$, we obtain

$$
c=\sqrt{\frac{V_2}{F}},\qquad s=\frac{V_1}{\Delta},\qquad W=\frac{V_1}{2}+\frac{F\lambda}{4},\qquad \Delta=2\sqrt{FV_2}. \tag{20}
$$

Near either minimum the $V_2$ term is $V_2\,\delta\varphi^2$ to second order in the displacement $\delta\varphi$, so $\Delta$ is the harmonic quantum of that term alone. The parameter $s$ is the energy offset between the wells in units of this quantum.

A period of $2\pi$ in $\varphi$ is a period of $\pi$ in $x$. The torsional states are thus the periodic class, with levels $W_0,W_2^\pm,W_4^\pm,\dots$ The theorem now says that degenerate torsional levels occur if and only if

$$
V_1=2s\sqrt{FV_2}\qquad\text{with } s=1,3,5,\dots \tag{21}
$$

When (21) holds, the lowest $s$ levels are simple and algebraic, and every higher level is double, whether it lies below or above $V_b$. For even $s$ the Ince polynomials change sign under $\varphi\to\varphi+2\pi$ and are not admissible states. All torsional levels are then simple, as they are for noninteger $s$.

For odd $s$, inserting (17) in (20) and using $\Delta=2cF$ and $V_1=s\Delta$ gives

$$
W^{(v)}=\left(v+\tfrac12\right)\Delta+\frac F2\left[J+v(2J-v)\right]+O(F/c). \tag{22}
$$

At fixed $s$ and large $c$ the algebraic levels thus form an oscillator ladder. To leading order its highest member, $v=s-1$, lies half a quantum below the bottom of the cis well.

## Numerical illustration

We quote energies as wavenumbers and assume the model parameters $F$ = 2.5 cm⁻¹, $V_1$ = 300 cm⁻¹ and $V_2$ = 1000 cm⁻¹. The results below belong to this model rotor and are not data for butadiene.

Equations (19) and (20) give $c$ = 20, $\Delta$ = 100 cm⁻¹, $s$ = 3 and a barrier $V_b$ = 1155.6 cm⁻¹. Condition (21) holds, and by (16) and (20) the three algebraic levels are

$$
W_0=\frac{V_1}{2}+\frac F2(1-r),\qquad W_2^-=\frac{V_1}{2}+F,\qquad W_2^+=\frac{V_1}{2}+\frac F2(1+r).
$$

With $r$ = 80.0062, their values are 51.242, 152.500 and 251.258 cm⁻¹. The two terms of (22) give 51.250, 152.500 and 251.250 cm⁻¹. The unnormalised ground state is $\psi_0=e^{c\cos\varphi}(1+b\cos\varphi)$ with $b$ = 0.9876.

The higher levels are obtained by diagonalising (18) directly, without the substitution (3). In the basis $e^{i\ell\varphi}$ the diagonal elements are $F\ell^2+(V_1+V_2)/2$. The elements between $\ell$ and $\ell\pm1$ are $-V_1/4$, and those between $\ell$ and $\ell\pm2$ are $-V_2/4$. We keep $|\ell|\le40$ and separate the matrix into an even (cosine) block and an odd (sine) block.

To assign the index $n$, note that an even state has zero slope at $x=0$ and $x=\pi/2$, while an odd state vanishes there. By Sturm's theorem the even state numbered $j=0,1,\dots$ has $j$ zeros between these points, and the odd state numbered $j=1,2,\dots$ has $j-1$. Reflecting about $x=\pi/2$ and including the zeros of the odd states at $0$ and $\pi/2$ gives $n=2j$ in both cases.

The last column of the table gives the splitting $W_n^+-W_n^-$ for a detuned rotor with the same $F$ and $V_2$ and an assumed $V_1$ = 320 cm⁻¹, for which $s$ = 3.2. All energies are in cm⁻¹.

| $n$ | Even level, $s=3$ | Odd level, $s=3$ | Splitting, detuned rotor |
|---|---|---|---|
| 0 | 51.242 | none | none |
| 2 | 251.258 | 152.500 | 99.017 |
| 4 | 347.415 | 347.415 | 18.965 |
| 6 | 440.857 | 440.857 | 18.410 |
| 8 | 531.450 | 531.450 | 17.825 |
| 16 | 861.587 | 861.587 | 15.046 |
| 28 | 1215.621 | 1215.621 | 1.649 |

The first three levels reproduce the algebraic values, and they are the levels of this rotor that lie below the bottom of the cis well. The gap $n=2$ is open, with width $F(r-1)/2$ = 98.758 cm⁻¹. From $n=4$ on, the even and odd levels coincide, as (13) requires, both in the rows up to $n=16$, which lie below the barrier, and in the row $n=28$, which lies above it. In the detuned rotor $s$ is not an integer, the recurrence (6) does not truncate, and each of these pairs is split.